# Charge Induced on a Grounded Gate by Fixed Oxide Charge: a numerical check

```python
# RESULT UNDER TEST: a fixed charge q at r0 in the dielectric between grounded
# electrodes induces on gate G the free charge Q_G = -q * w_G(r0).
# w_G: potential without q, with G at 1 and every other electrode at 0.
# Coordinates: x along the channel, y upward from the silicon surface (nm).
# Gates are long in z. Grid potentials use vacuum permittivity = 1 and q = 1.
import numpy as np
import sympy as sym
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import trapezoid
from scipy.constants import e, m_e, hbar, epsilon_0

EPS_IL, EPS_HK, EPS_SPACER, EPS_SI = 3.9, 20.0, 7.0, 11.7
T_IL, T_HK = 1.0, 3.0
T_OX = T_IL + T_HK
HALF_GATE, GAP, METAL_HEIGHT, HALF_WIDTH = 10.0, 6.0, 12.0, 31.0
CHARGE_Y = 2.0
POSITIONS = [0.0, 8.0, 10.0, 13.0, 16.0, 20.0]
SILICON, LEFT, GATE, RIGHT = 1, 2, 3, 4
TINY = 1e-6


def chain(weights):
    """Matrix of a one-dimensional chain of capacitors, free ends."""
    diagonal = np.zeros(len(weights) + 1)
    diagonal[:-1] += weights
    diagonal[1:] += weights
    return sp.diags([-weights, diagonal, -weights], [-1, 0, 1])


def build(h, setback=0.0, height=METAL_HEIGHT, eps_hk=EPS_HK):
    """Finite-volume matrix; setback = silicon depth of the ground plane."""
    x = np.linspace(-HALF_WIDTH, HALF_WIDTH, round(2 * HALF_WIDTH / h) + 1)
    top = T_OX + height
    y = np.linspace(-setback, top, round((top + setback) / h) + 1)
    mid = (y[1:] + y[:-1]) / 2
    eps = np.select([mid < 0, mid < T_IL, mid < T_OX],
                    [EPS_SI, EPS_IL, eps_hk], EPS_SPACER)
    across = np.zeros(len(y))
    across[:-1] += eps / 2
    across[1:] += eps / 2
    column = np.ones(len(x))
    column[[0, -1]] = 0.5
    matrix = (sp.kron(chain(np.ones(len(x) - 1)), sp.diags(across))
              + sp.kron(sp.diags(column), chain(eps)))
    return x, y, matrix.tocsr()


def solve(matrix, fixed, values, source):
    """Potentials for given electrode values and charges (one per column)."""
    free, held = np.flatnonzero(~fixed), np.flatnonzero(fixed)
    rows = matrix[free]
    rhs = source[free] - rows[:, held] @ values[held]
    result = np.array(values, dtype=float)
    result[free] = splu(rows[:, free].tocsc()).solve(rhs)
    return result


def electrodes(x, y):
    X, Y = np.meshgrid(x, y, indexing="ij")
    label = np.zeros(X.shape, dtype=int)
    metal = Y > T_OX - TINY
    label[Y < y[0] + TINY] = SILICON
    label[metal & (abs(X) < HALF_GATE + TINY)] = GATE
    label[metal & (X < -HALF_GATE - GAP + TINY)] = LEFT
    label[metal & (X > HALF_GATE + GAP - TINY)] = RIGHT
    return label.ravel()


def near(axis, value):
    index = int(np.argmin(abs(axis - value)))
    assert abs(axis[index] - value) < TINY
    return index


def weighting(h, **options):
    """Weighting potentials of silicon, left, gate, right (last index)."""
    x, y, matrix = build(h, **options)
    label = electrodes(x, y)
    values = np.stack([label == k for k in (1, 2, 3, 4)], axis=1).astype(float)
    w = solve(matrix, label > 0, values, np.zeros_like(values))
    return x, y, w.reshape(len(x), len(y), 4)


def sample(solution, px, py=CHARGE_Y):
    x, y, w = solution
    return w[near(x, px), near(y, py)]


def metal_charge(x, y, phi, left, right, floor=3.0):
    """Displacement flux out of a box holding one top electrode."""
    h = x[1] - x[0]
    a, b = near(x, left), near(x, right)
    j, k = near(y, floor), near(y, T_OX)
    slope = (phi[a:b + 1, j + 1] - phi[a:b + 1, j - 1]) / (2 * h)
    total = EPS_HK * trapezoid(slope, dx=h)
    for i, sign in ((a, 1), (b, -1)):
        if 0 < i < len(x) - 1:          # insulated outer walls carry no flux
            slope = (phi[i + 1] - phi[i - 1]) / (2 * h)
            total += sign * (EPS_HK * trapezoid(slope[j:k + 1], dx=h)
                             + EPS_SPACER * trapezoid(slope[k:], dx=h))
    return total


def silicon_charge(x, y, phi):
    h, j = x[1] - x[0], near(y, 0.5)
    return -EPS_IL * trapezoid((phi[:, j + 1] - phi[:, j - 1]) / (2 * h), dx=h)


# --- product rule behind the reciprocity identity, for arbitrary functions
coords = sym.symbols("x y z")
f, g, permittivity = [sym.Function(s)(*coords) for s in ("f", "g", "p")]


def div_eps_grad(u):
    return sum(sym.diff(permittivity * sym.diff(u, c), c) for c in coords)


left_side = sum(sym.diff(f * permittivity * sym.diff(g, c)
                         - g * permittivity * sym.diff(f, c), c) for c in coords)
assert sym.expand(left_side - f * div_eps_grad(g) + g * div_eps_grad(f)) == 0

# --- three-dimensional point charge between plates, one dielectric:
#     image-charge density integrated over a strip, against closed-form w
px, py = 8.0, 2.5
nodes_x, weights_x = np.polynomial.legendre.leggauss(80)
nodes_z, weights_z = np.polynomial.legendre.leggauss(200)
rho2 = (HALF_GATE * nodes_x[:, None] - px)**2 + (30 * nodes_z[None, :])**2
density = np.zeros_like(rho2)
for n in range(-399, 401):
    d = (1 - 2 * n) * T_OX - py
    density -= d / (2 * np.pi * (rho2 + d * d)**1.5)
image_charge = HALF_GATE * 30 * (weights_x @ density @ weights_z)


def half_strip(edge):
    return np.arctan(np.tan(np.pi * py / (2 * T_OX))
                     * np.tanh(np.pi * (edge - px) / (2 * T_OX))) / np.pi


closed_w = half_strip(HALF_GATE) - half_strip(-HALF_GATE)
assert abs(image_charge + closed_w) < 1e-4   # finite number of images

# --- two-layer stack, gates without gaps: Fourier solution with the charge
#     present, against w from the grid
nodes, weights = np.polynomial.legendre.leggauss(600)
k = 10 * (nodes + 1)
s1, c1 = np.sinh(k * T_IL), np.cosh(k * T_IL)
s2, c2 = np.sinh(k * (CHARGE_Y - T_IL)), np.cosh(k * (CHARGE_Y - T_IL))
below = s1 * c2 + EPS_IL / EPS_HK * c1 * s2
below_slope = k * (s1 * s2 + EPS_IL / EPS_HK * c1 * c2)
s3, c3 = np.sinh(k * (T_OX - CHARGE_Y)), np.cosh(k * (T_OX - CHARGE_Y))
amplitude = 1 / (EPS_HK * (s3 * below_slope / below + k * c3))
top_density = -EPS_HK * k * amplitude
window = (np.sin(k * (HALF_GATE - px)) + np.sin(k * (HALF_GATE + px))) / k
fourier_charge = 10 * np.sum(weights * top_density * window) / np.pi
x, y, matrix = build(0.1, height=0.0)
X, Y = np.meshgrid(x, y, indexing="ij")
on_top = Y > T_OX - TINY
volts = on_top * np.where(abs(abs(X) - HALF_GATE) < TINY, 0.5,
                          (abs(X) < HALF_GATE) * 1.0)
fixed = (on_top | (Y < TINY)).ravel()
flat_w = solve(matrix, fixed, volts.reshape(-1, 1), np.zeros((X.size, 1)))
flat_w = flat_w.reshape(X.shape)[near(x, px), near(y, CHARGE_Y)]
assert abs(fourier_charge + flat_w) < 1e-3   # grid error

# --- full gate geometry: w on one grid, charge problem on another
fine = weighting(0.1)
coarse = weighting(0.2)
grid_change = max(np.max(abs(sample(fine, p) - sample(coarse, p)))
                  for p in POSITIONS)
x, y, matrix = build(0.125)
label = electrodes(x, y)
source = np.zeros((len(x), len(y), len(POSITIONS) + 1))
for column, p in enumerate(POSITIONS):
    source[near(x, p), near(y, CHARGE_Y), column] = 1.0
source[:, near(y, T_IL), -1] = 0.125         # uniform sheet, unit density
source[[0, -1], near(y, T_IL), -1] = 0.0625
source = source.reshape(len(x) * len(y), -1)
phi = solve(matrix, label > 0, np.zeros_like(source), source)
phi = phi.reshape(len(x), len(y), -1)
direct = []
for column, p in enumerate(POSITIONS):
    field = phi[:, :, column]
    charges = np.array([silicon_charge(x, y, field),
                        metal_charge(x, y, field, -HALF_WIDTH, -14.0),
                        metal_charge(x, y, field, -12.0, 12.0),
                        metal_charge(x, y, field, 14.0, HALF_WIDTH)])
    assert np.max(abs(charges + sample(fine, p))) < 5e-3   # corner grid error
    assert abs(charges.sum() + 1) < 5e-3
    direct.append(charges)
sheet_length = trapezoid(fine[2][:, near(fine[1], T_IL), 2], fine[0])
sheet_direct = metal_charge(x, y, phi[:, :, -1], -12.0, 12.0)
assert abs(sheet_direct / sheet_length + 1) < 5e-3


# --- planar limit below the middle of the gate
def planar(in_silicon=0.0, in_metal=0.0):
    lower = in_silicon / EPS_SI + T_IL / EPS_IL + (CHARGE_Y - T_IL) / EPS_HK
    return lower / (lower + (T_OX - CHARGE_Y) / EPS_HK + in_metal)


w_centre = sample(fine, 0.0)[2]
assert abs(w_centre - planar()) < 3e-3       # finite gate length

# --- sizes of neglected effects (rough inputs)
base = weighting(0.125)
setback = weighting(0.125, setback=1.0)
depleted = weighting(0.25, setback=30.0)
low_k, high_k = weighting(0.125, eps_hk=16.0), weighting(0.125, eps_hk=25.0)
METAL_SCREEN = 0.05                          # nm, metal background permittivity 1
GATE_VOLTS = 1.0
field_il = 10 * GATE_VOLTS / (T_IL + T_HK * EPS_IL / EPS_HK)
field_hk = field_il * EPS_IL / EPS_HK
own_field = e / (4 * np.pi * epsilon_0 * EPS_HK * 1e-18) / 1e8
BARRIER_IL, BARRIER_HK, MASS_IL, MASS_HK, ATTEMPT = 3.1, 1.5, 0.4, 0.2, 1e-13


def decay(barrier, mass):
    return np.sqrt(2 * mass * m_e * barrier * e) / hbar * 1e-9


k_il, k_hk = decay(BARRIER_IL, MASS_IL), decay(BARRIER_HK, MASS_HK)
time_si = ATTEMPT * np.exp(2 * (k_il * T_IL + k_hk * (CHARGE_Y - T_IL)))
time_gate = ATTEMPT * np.exp(2 * k_hk * (T_OX - CHARGE_Y))

SHEET = 5e12                                 # elementary charges per cm2
sheet_nm2 = SHEET * 1e-14
sheet_gate = -sheet_nm2 * sheet_length
to_uc = e * 1e14 * 1e6                       # e/nm2 to uC/cm2

print(f"SiO2 thickness {T_IL:.1f} nm, HfO2 thickness {T_HK:.1f} nm")
print(f"relative permittivity: SiO2 {EPS_IL}, HfO2 {EPS_HK}, "
      f"spacer {EPS_SPACER}, Si {EPS_SI}")
print(f"gate length {2*HALF_GATE:.0f} nm, gaps {GAP:.0f} nm, metal height "
      f"{METAL_HEIGHT:.0f} nm, model width {2*HALF_WIDTH:.0f} nm")
print(f"charge +e at height {CHARGE_Y:.1f} nm above silicon")
print("3D image test, one dielectric, charge at x = 8 nm, y = 2.5 nm:")
print(f"  Q_G/q from images {image_charge:.5f}, closed-form w {closed_w:.5f}")
print("two-layer test without gaps, charge at x = 8 nm, y = 2 nm:")
print(f"  Q_G/q from Fourier {fourier_charge:.4f}, grid w {flat_w:.4f}")
print("full geometry, weighting potentials w and direct gate charge Q_G/q:")
for p, charges in zip(POSITIONS, direct):
    w = sample(fine, p)
    print(f"  x={p:4.0f} nm: w_G {w[2]:.3f}, Q_G/q {charges[2]:.3f}, "
          f"w_left {w[1]:.3f}, w_right {w[3]:.3f}, w_Si {w[0]:.3f}")
worst = max(np.max(abs(c + sample(fine, p))) for p, c in zip(POSITIONS, direct))
print(f"largest |Q/q + w| over all electrodes and positions {worst:.1e}")
worst_sum = max(abs(c.sum() + 1) for c in direct)
print(f"largest |sum of direct Q/q + 1| {worst_sum:.1e}")
print(f"largest change of w, grid 0.2 to 0.1 nm: {grid_change:.1e}")
print(f"planar-limit w at gate centre {planar():.4f}, grid {w_centre:.4f}")
print(f"geometric height fraction {CHARGE_Y/T_OX:.3f}")
print(f"gate charge for +e at x=0: {-w_centre:.3f} e = {-w_centre*e:.3e} C")
print(f"sheet at SiO2/HfO2 interface: {SHEET:.1e} e/cm2 = "
      f"{sheet_nm2*to_uc:.3f} uC/cm2")
print(f"integral of w_G along the sheet {sheet_length:.2f} nm")
print(f"same from direct charge problem {-sheet_direct:.2f} nm")
print(f"gate charge from sheet {sheet_gate:.3f} e per nm of width")
print(f"  averaged over gate length {sheet_gate/(2*HALF_GATE)*to_uc:.3f} uC/cm2")
print("neglected effects, w_G at x = 0 and at x = 13 nm:")
for name, case in (("reference, ideal silicon plane", base),
                   ("inversion charge 1 nm deep", setback),
                   ("depleted silicon, plane 30 nm deep", depleted),
                   ("HfO2 permittivity 16", low_k),
                   ("HfO2 permittivity 25", high_k)):
    print(f"  {name}: {sample(case, 0.0)[2]:.3f}, {sample(case, 13.0)[2]:.3f}")
print(f"metal screening length {METAL_SCREEN} nm: planar w "
      f"{planar(in_metal=METAL_SCREEN):.3f}")
print(f"fields at {GATE_VOLTS:.0f} V across stack: SiO2 {field_il:.2f} MV/cm, "
      f"HfO2 {field_hk:.2f} MV/cm")
print(f"field of the charge itself 1 nm away in HfO2 {own_field:.2f} MV/cm")
print(f"tunnel barriers SiO2 {BARRIER_IL} eV, HfO2 {BARRIER_HK} eV; "
      f"masses {MASS_IL}, {MASS_HK} m_e")
print(f"attempt time {ATTEMPT:.0e} s; decay constants SiO2 {k_il:.2f} /nm, "
      f"HfO2 {k_hk:.2f} /nm")
print(f"elastic tunnelling time to silicon {time_si:.1e} s, "
      f"to gate {time_gate:.1e} s")
print("every check passed")
```

Output:

```
SiO2 thickness 1.0 nm, HfO2 thickness 3.0 nm
relative permittivity: SiO2 3.9, HfO2 20.0, spacer 7.0, Si 11.7
gate length 20 nm, gaps 6 nm, metal height 12 nm, model width 62 nm
charge +e at height 2.0 nm above silicon
3D image test, one dielectric, charge at x = 8 nm, y = 2.5 nm:
  Q_G/q from images -0.55951, closed-form w 0.55952
two-layer test without gaps, charge at x = 8 nm, y = 2 nm:
  Q_G/q from Fourier -0.6277, grid w 0.6277
full geometry, weighting potentials w and direct gate charge Q_G/q:
  x=   0 nm: w_G 0.753, Q_G/q -0.753, w_left 0.000, w_right 0.000, w_Si 0.246
  x=   8 nm: w_G 0.705, Q_G/q -0.705, w_left 0.000, w_right 0.028, w_Si 0.266
  x=  10 nm: w_G 0.598, Q_G/q -0.599, w_left 0.000, w_right 0.093, w_Si 0.309
  x=  13 nm: w_G 0.313, Q_G/q -0.313, w_left 0.000, w_right 0.313, w_Si 0.374
  x=  16 nm: w_G 0.093, Q_G/q -0.093, w_left 0.000, w_right 0.598, w_Si 0.309
  x=  20 nm: w_G 0.008, Q_G/q -0.008, w_left 0.000, w_right 0.740, w_Si 0.252
largest |Q/q + w| over all electrodes and positions 3.8e-04
largest |sum of direct Q/q + 1| 3.0e-14
largest change of w, grid 0.2 to 0.1 nm: 1.6e-03
planar-limit w at gate centre 0.7539, grid 0.7532
geometric height fraction 0.500
gate charge for +e at x=0: -0.753 e = -1.207e-19 C
sheet at SiO2/HfO2 interface: 5.0e+12 e/cm2 = 0.801 uC/cm2
integral of w_G along the sheet 15.70 nm
same from direct charge problem 15.70 nm
gate charge from sheet -0.785 e per nm of width
  averaged over gate length -0.629 uC/cm2
neglected effects, w_G at x = 0 and at x = 13 nm:
  reference, ideal silicon plane: 0.753, 0.313
  inversion charge 1 nm deep: 0.796, 0.343
  depleted silicon, plane 30 nm deep: 0.939, 0.470
  HfO2 permittivity 16: 0.718, 0.295
  HfO2 permittivity 25: 0.787, 0.332
metal screening length 0.05 nm: planar w 0.671
fields at 1 V across stack: SiO2 6.31 MV/cm, HfO2 1.23 MV/cm
field of the charge itself 1 nm away in HfO2 0.72 MV/cm
tunnel barriers SiO2 3.1 eV, HfO2 1.5 eV; masses 0.4, 0.2 m_e
attempt time 1e-13 s; decay constants SiO2 5.70 /nm, HfO2 2.81 /nm
elastic tunnelling time to silicon 2.5e-06 s, to gate 7.5e-09 s
every check passed
```
